# Critical angle of silicon for Cu K-alpha X-rays: a program that tests the result

```python
"""
Result under test: X-rays of frequency omega falling from vacuum on a medium
with electron density rho and no absorption are totally reflected up to the
grazing angle
    sin(theta_c) = omega_p / omega,   omega_p^2 = 4 pi rho   (atomic units),
equivalently sin(theta_c) = wavelength * sqrt(r_e * rho / pi), where r_e is the
classical electron radius. For silicon and Cu K-alpha1 this is about 0.22 deg.
Index n = 1 - delta + i beta; angles are measured from the surface.
Lengths are in angstrom and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

ANGSTROM = 1e-10
bohr = const.value("Bohr radius") / ANGSTROM
hartree = const.value("Hartree energy in eV")
r_e = const.value("classical electron radius") / ANGSTROM
lattice = const.value("lattice parameter of silicon") / ANGSTROM

# Inputs
rho = 0.70
wavelength = 1.5406
k = 2 * np.pi / wavelength
photon = const.h * const.c / const.e / (wavelength * ANGSTROM)


def plasma_energy(density):
    """Plasma energy in eV for a density in electrons per cubic angstrom."""
    return hartree * np.sqrt(4 * np.pi * density * bohr**3)


def critical_angle(density):
    return np.arcsin(plasma_energy(density) / photon)


theta_c = critical_angle(rho)
ratio = plasma_energy(rho) / photon
delta = 1 - np.sqrt(1 - ratio**2)


# Test: electron response from its equation of motion, time in 1/omega
def in_phase_response(binding_ratio):
    """Amplitude of x along cos(t), in units of E/omega^2, from rest.
    Four drive periods: the free motion at ratio 0 or 1/4 projects out."""
    span = 8 * np.pi

    def motion(t, y):
        return [y[1], -binding_ratio**2 * y[0] - np.cos(t), y[0] * np.cos(t)]

    run = solve_ivp(motion, (0, span), [0, 0, 0], method="DOP853",
                    rtol=1e-11, atol=1e-12)
    return 2 * run.y[2, -1] / span


free_response = in_phase_response(0.0)
bound_response = in_phase_response(0.25)
assert abs(free_response - 1) < 1e-7
assert abs(bound_response - 1 / (1 - 0.25**2)) < 1e-7

# Test: laboratory form against atomic-units form
sin_lab = wavelength * np.sqrt(r_e * rho / np.pi)
assert abs(sin_lab / ratio - 1) < 1e-7
delta_lab = r_e * wavelength**2 * rho / (2 * np.pi)
assert abs(delta_lab / delta - 1) < 1e-4
small_angle = np.sqrt(2 * delta_lab)
assert abs(small_angle / theta_c - 1) < 1e-5

# Test: wave equation integrated through a slab with vacuum on both sides
eps_si = 1 - free_response * ratio**2


def incident_amplitude(theta, thickness):
    """Incident amplitude needed for a transmitted wave of amplitude one."""
    kz = k * np.sin(theta)
    inside = k**2 * (eps_si - np.cos(theta)**2)

    def wave(s, y):
        return [-y[1], inside * y[0]]

    run = solve_ivp(wave, (0, thickness), [1 + 0j, 1j * kz],
                    method="DOP853", rtol=1e-11, atol=1e-14)
    return abs(run.y[0, -1] + run.y[1, -1] / (1j * kz)) / 2


def decay_rate(theta):
    thin, thick = 900.0, 1200.0
    growth = incident_amplitude(theta, thick) / incident_amplitude(theta, thin)
    return np.log(growth) / (thick - thin)


angle_a, angle_b = np.radians([0.08, 0.16])
kappa_a, kappa_b = decay_rate(angle_a), decay_rate(angle_b)
s_a, s_b = np.sin(angle_a)**2, np.sin(angle_b)**2
s_zero = s_a + kappa_a**2 * (s_b - s_a) / (kappa_a**2 - kappa_b**2)
theta_wave = np.arcsin(np.sqrt(s_zero))
assert abs(theta_wave / theta_c - 1) < 1e-6

angle_above = np.radians(0.26)
trans_below = incident_amplitude(angle_b, 900.0)**-2
trans_above = incident_amplitude(angle_above, 900.0)**-2
assert trans_below < 1e-6 and trans_above > 0.5


# Reflectivity with an optional film, for sizing the neglected effects
def reflectivity(theta, eps_sub, eps_film=1.0, thickness=0.0):
    k0 = k * np.sin(theta)
    k1 = k * np.sqrt(complex(eps_film) - np.cos(theta)**2)
    k2 = k * np.sqrt(complex(eps_sub) - np.cos(theta)**2)
    top, bottom = (k0 - k1) / (k0 + k1), (k1 - k2) / (k1 + k2)
    phase = np.exp(2j * k1 * thickness)
    return abs((top + bottom * phase) / (1 + top * bottom * phase))**2


# Test: film formula against the integrated wave equation
slab_reflection = reflectivity(angle_above, 1.0, eps_si, 900.0)
assert abs(slab_reflection + trans_above - 1) < 1e-6


def half_angle(*layers):
    return brentq(lambda t: reflectivity(t, *layers) - 0.5,
                  0.9 * theta_c, 1.2 * theta_c, xtol=1e-13)


attenuation_length = 7e5   # rough typical value
f_prime = 0.25             # rough typical value, electrons per atom
k_edge = 1840.0            # rough typical value
oxide_density, oxide_thickness = 0.66, 20.0   # rough typical values
mean_wavelength = 1.5418   # rough doublet average
divergence_deg, beam_mm = 0.01, 0.1   # rough: angle-scale offset, beam height

beta = wavelength / (4 * np.pi * attenuation_length)
eps_abs = (1 - delta + 1j * beta)**2
eps_oxide = 1 - (plasma_energy(oxide_density) / photon)**2
half_ideal = half_angle(eps_si)
half_abs = half_angle(eps_abs)
half_oxide = half_angle(eps_abs, eps_oxide, oxide_thickness)
r_half = (np.sqrt(2) - 1)**2
assert abs(np.sin(half_ideal) * np.sqrt(1 - r_half**2) / ratio - 1) < 1e-6
assert abs(np.degrees(half_oxide - half_abs)) < 0.002

rho_crystal = 8 * 14 / lattice**3
theta_crystal = critical_angle(rho_crystal)
theta_disp = critical_angle(rho * (14 + f_prime) / 14)
theta_mean = np.arcsin(mean_wavelength * np.sqrt(r_e * rho / np.pi))
theta_valence = critical_angle(rho * 4 / 14)
rho_misread = rho * (np.sin(half_abs) / np.sin(theta_c))**2

# Test: a small relative density change moves the angle by half as much
step = 1e-4
sensitivity = np.log(critical_angle(rho * (1 + step))
                     / critical_angle(rho * (1 - step))) / (2 * step)
assert abs(sensitivity - 0.5) < 1e-4
for angle in (theta_c, theta_crystal, theta_disp, theta_mean):
    assert round(np.degrees(angle), 2) == 0.22


def show(label, value, unit="", digits=".4f"):
    print(f"{label}: {value:{digits}} {unit}".rstrip())


show("electron density, given", rho, "electrons/angstrom^3", ".2f")
show("wavelength, Cu K-alpha1", wavelength, "angstrom")
show("Bohr radius", bohr, "angstrom", ".6f")
show("Hartree energy", hartree, "eV")
show("classical electron radius", r_e, "angstrom", ".4e")
show("density in atomic units", rho * bohr**3, "per bohr^3", ".5f")
show("photon energy", photon, "eV", ".1f")
show("plasma energy, all electrons", plasma_energy(rho), "eV", ".2f")
show("plasma energy / photon energy", ratio, "", ".4e")
show("delta", delta_lab, "", ".3e")
show("CRITICAL ANGLE", np.degrees(theta_c), "degree")
show("critical angle in radians", theta_c, "rad", ".4e")
show("relative small-angle error", small_angle / theta_c - 1, "", ".1e")
print("-- tests --")
show("free response, integrated", free_response, "E/omega^2", ".6f")
show("response, binding ratio 1/4", bound_response, "E/omega^2", ".6f")
show("decay rate at 0.08 degree", kappa_a, "1/angstrom", ".5f")
show("decay rate at 0.16 degree", kappa_b, "1/angstrom", ".5f")
show("critical angle from wave equation", np.degrees(theta_wave), "degree")
show("900 angstrom lossless slab, transmission at 0.16 deg", trans_below, "", ".1e")
show("900 angstrom lossless slab, transmission at 0.26 deg", trans_above, "", ".3f")
print("-- density and neglected effects (rough inputs) --")
show("silicon lattice parameter", lattice, "angstrom")
show("density from lattice", rho_crystal, "electrons/angstrom^3")
show("critical angle, lattice density", np.degrees(theta_crystal), "degree")
show("plasma energy, valence only", plasma_energy(rho * 4 / 14), "eV", ".2f")
show("wrong angle, valence only", np.degrees(theta_valence), "degree")
show("rough K edge", k_edge, "eV", ".0f")
show("K edge / photon energy", k_edge / photon, "", ".2f")
show("rough dispersion correction", f_prime, "electrons/atom", ".2f")
show("critical angle with dispersion", np.degrees(theta_disp), "degree")
show("rough mean K-alpha wavelength", mean_wavelength, "angstrom")
show("critical angle, mean wavelength", np.degrees(theta_mean), "degree")
show("rough attenuation length", attenuation_length, "angstrom", ".0e")
show("beta", beta, "", ".2e")
show("reflectivity at critical angle, absorbing",
     reflectivity(theta_c, eps_abs), "", ".2f")
show("half-reflectivity angle, no absorption", np.degrees(half_ideal), "degree")
show("half-reflectivity angle, absorbing", np.degrees(half_abs), "degree")
show("density if that is read as critical", rho_misread,
     "electrons/angstrom^3", ".3f")
show("rough oxide thickness", oxide_thickness, "angstrom", ".0f")
show("rough oxide density", oxide_density, "electrons/angstrom^3", ".2f")
show("half-angle shift by non-absorbing oxide", np.degrees(half_oxide - half_abs),
     "degree", ".1e")
show("d ln(angle) / d ln(density)", sensitivity, "", ".3f")
show("rough offset of the angle scale", divergence_deg, "degree", ".2f")
show("density error for that angle error",
     100 * 2 * divergence_deg / np.degrees(theta_c), "percent", ".0f")
show("rough beam height", beam_mm, "mm", ".1f")
show("footprint at critical angle", beam_mm / np.sin(theta_c), "mm", ".0f")
print("every check passed")
```

It prints:

```
electron density, given: 0.70 electrons/angstrom^3
wavelength, Cu K-alpha1: 1.5406 angstrom
Bohr radius: 0.529177 angstrom
Hartree energy: 27.2114 eV
classical electron radius: 2.8179e-05 angstrom
density in atomic units: 0.10373 per bohr^3
photon energy: 8047.8 eV
plasma energy, all electrons: 31.07 eV
plasma energy / photon energy: 3.8604e-03
delta: 7.451e-06
CRITICAL ANGLE: 0.2212 degree
critical angle in radians: 3.8604e-03 rad
relative small-angle error: -2.5e-06
-- tests --
free response, integrated: 1.000000 E/omega^2
response, binding ratio 1/4: 1.066667 E/omega^2
decay rate at 0.08 degree: 0.01468 1/angstrom
decay rate at 0.16 degree: 0.01087 1/angstrom
critical angle from wave equation: 0.2212 degree
900 angstrom lossless slab, transmission at 0.16 deg: 1.3e-08
900 angstrom lossless slab, transmission at 0.26 deg: 0.846
-- density and neglected effects (rough inputs) --
silicon lattice parameter: 5.4310 angstrom
density from lattice: 0.6992 electrons/angstrom^3
critical angle, lattice density: 0.2211 degree
plasma energy, valence only: 16.61 eV
wrong angle, valence only: 0.1182 degree
rough K edge: 1840 eV
K edge / photon energy: 0.23
rough dispersion correction: 0.25 electrons/atom
critical angle with dispersion: 0.2232 degree
rough mean K-alpha wavelength: 1.5418 angstrom
critical angle, mean wavelength: 0.2214 degree
rough attenuation length: 7e+05 angstrom
beta: 1.75e-07
reflectivity at critical angle, absorbing: 0.65
half-reflectivity angle, no absorption: 0.2245 degree
half-reflectivity angle, absorbing: 0.2240 degree
density if that is read as critical: 0.718 electrons/angstrom^3
rough oxide thickness: 20 angstrom
rough oxide density: 0.66 electrons/angstrom^3
half-angle shift by non-absorbing oxide: 2.7e-04 degree
d ln(angle) / d ln(density): 0.500
rough offset of the angle scale: 0.01 degree
density error for that angle error: 9 percent
rough beam height: 0.1 mm
footprint at critical angle: 26 mm
every check passed
```
